\section*{Direct and Multigrid Costs of a Million-Node Three-Dimensional Poisson Solve}

\section{Scaling fixes the powers}

Take a cube of $N=n^3$ unknown potentials, each coupled to its six nearest neighbours. A plane that cuts the cube in two has $n^2$ nodes. If the two halves are eliminated first, the plane becomes a dense matrix of order $n^2$: storing it takes of order $n^4$ numbers and factoring it of order $n^6$ operations. Halving the side makes eight cubes, each with $1/16$ of the storage and $1/64$ of the work. Beyond the first few levels, where many boxes still touch the outer boundary, successive levels therefore contribute in the ratios
\[
\frac{8}{16}=\frac12\quad\text{(storage)},\qquad \frac{8}{64}=\frac18\quad\text{(work)}.
\]
Both series converge, so the totals keep the powers of a single large plane:
\[
E\simeq c_E N^{4/3},\qquad F\simeq\kappa N^2 ,
\]
where $E$ is the number of factor entries and $F$ the factorization work.

The same argument gives the form of the first correction. Edges of the planes change the storage of a cube by order $n^3$, and $8\times(1/2)^3=1$. Every level then contributes equally, which produces $n^3\log n$. For the work the edge term is of order $n^5$, with level ratio $8/32=1/4$, so it has no logarithm.

Multigrid keeps a fixed number of values per node on grids that each have about $1/8$ of the nodes of the next finer one. Its storage and its work per cycle are proportional to $N$. Its total work is linear only if the number of cycles stays bounded as $n$ grows.

The matrix is real, symmetric and positive definite, and numbers occupy 8 bytes. One flop is one addition, subtraction, multiplication, division or square root. Index storage is left out.

\section{Columns and separators}

Let a Cholesky column have height $h$, diagonal included. It needs one root, $h-1$ divisions, and a multiplication and a subtraction for each of $h(h-1)/2$ updated entries:
\[
1+(h-1)+h(h-1)=h^2 .
\]
It stores $h$ numbers.

Elimination couples two remaining nodes when a path through eliminated nodes joins them. Let a separator of $s$ nodes be the last part eliminated in a box, and let $b$ later nodes touch the box. Through the connected box the separator couples to itself and to those $b$ nodes. Treated as a dense front, its columns have heights $b+s,\dots,b+1$, so it costs
\begin{equation}
\sum h=\frac{s(s+1)}2+sb,\qquad
\sum h^2=\frac{s^3}{3}+s^2b+sb^2+\dots \label{front}
\end{equation}
The omitted terms are of order $s^2$ and $sb$. The dense front stores some zeros, because an outside node that touches the separator itself is not yet coupled to its first columns. On $31^3$ nodes these zeros are 2.6\% of the stored entries. A node-by-node symbolic elimination on $20^3$ and $31^3$ nodes reproduced the front counts exactly.

Cut each cube normal to $x$, then $y$, then $z$. For the analysis let $M=n+1=2^k$, so that all cuts are central. At level $l$ put $p=2^{-l}$ and $a=Mp$. There are $p^{-3}$ cubes of side $m=a-1$, and a halved side is $m'=a/2-1$.

Let $e$ be the number of ends of an interval, in one direction, that touch an earlier separator. There are $2^l$ intervals; two of their $2^{l+1}$ ends lie on the outer boundary. For $l\ge1$ two intervals have $e=1$ and the rest have $e=2$. Hence
\[
\alpha=\langle e\rangle=2-2p,\qquad
\beta=\langle e^2\rangle=\frac{2+4(2^l-2)}{2^l}=4-6p ,
\]
while $\alpha=\beta=0$ at $l=0$. After a cut $p$ becomes $p/2$, so $\alpha'=2-p$ and $\beta'=4-3p$. All combinations of intervals in the three directions occur once, so averages of products over different directions factorize.

\section{Storage with its first correction}

The three cuts of one cube have
\[
\begin{aligned}
1\text{ box}:&\quad s=m^2, &\langle b\rangle&=3\alpha m^2,\\
2\text{ boxes}:&\quad s=m'm, &\langle b\rangle&=\alpha'm^2+2\alpha m'm,\\
4\text{ boxes}:&\quad s=m'^2, &\langle b\rangle&=2\alpha'm'm+\alpha m'^2 .
\end{aligned}
\]
Inserting these in the first part of (\ref{front}) gives the entries per cube:
\begin{align*}
T={}&\left(\tfrac12+3\alpha\right)m^4+\tfrac12m^2
+(1+4\alpha)m'^2m^2+2\alpha'm'm^3+m'm\\
&+(2+4\alpha)m'^4+8\alpha'm'^3m+2m'^2 .
\end{align*}
The products needed are
\begin{align*}
m^4&=a^4-4a^3+6a^2-4a+1,\\
m'^2m^2&=\tfrac14a^4-\tfrac32a^3+\tfrac{13}4a^2-3a+1,\\
m'm^3&=\tfrac12a^4-\tfrac52a^3+\tfrac92a^2-\tfrac72a+1,\\
m'^4&=\tfrac1{16}a^4-\tfrac12a^3+\tfrac32a^2-2a+1,\\
m'^3m&=\tfrac18a^4-\tfrac78a^3+\tfrac94a^2-\tfrac52a+1,
\end{align*}
with $m^2=a^2-2a+1$, $m'm=\frac12a^2-\frac32a+1$ and $m'^2=\frac14a^2-a+1$. Collecting powers and substituting $\alpha$ and $\alpha'$,
\begin{align*}
T={}&a^4\left(\tfrac{107}8-\tfrac{21}2p\right)-a^3\left(\tfrac{137}2-52p\right)
+a^2\left(\tfrac{555}4-101p\right)\\
&-a\left(\tfrac{263}2-91p\right)+49-32p .
\end{align*}
A single node has $a=2$, $p=1$, and this gives $46-132+151-81+17=1$, as it must.

Now multiply by $p^{-3}$ and sum over $l=0,\dots,k-1$. The sums are $\sum p=2-2/M$, $\sum p^2=\frac43(1-M^{-2})$, $\sum1=\log_2M$, $\sum p^{-1}=M-1$, $\sum p^{-2}=(M^2-1)/3$ and $\sum p^{-3}=(M^3-1)/7$. Down to order $M^3$ the five powers of $a$ contribute, in turn,
\[
\tfrac{51}4M^4-\tfrac{107}4M^3,\quad
-\tfrac{137}2M^3\log_2M+104M^3,\quad
\tfrac{555}4M^3,\quad -\tfrac{263}6M^3,\quad 7M^3 .
\]
Therefore
\begin{equation}
E=\frac{51}4M^4-\frac{137}2M^3\log_2M+\frac{1075}6M^3+O(M^2\log M). \label{entries}
\end{equation}
The small boxes enter the pure $M^3$ term at full strength, which is why all powers of $a$ had to be kept.

For $n=100$, $M=101$ is not a power of two, and (\ref{entries}) serves as an interpolation:
\[
E\approx(1.327-0.470+0.185)\times10^9=1.04\times10^9 .
\]
The exact recursive count, with cuts as central as possible, is $1.029\times10^9$, about 1\% lower. The leading law $\frac{51}4n^4$ alone gives $1.275\times10^9$; the exact count is 0.807 of it. The factor occupies 8.23 GB.

\section{Peak memory}

A multifrontal calculation also holds update blocks: dense triangles that carry the effect of a finished box to its $b$ neighbours. In units of $n^4$, each such block costs $b^2/2$ with $b$ in units of $n^2$.

The top separator stores $1/2$, so each half of the cube stores $(51/4-1/2)/2=49/8$. When the first half is finished, its update block adds $1/2$. In the second half, the separator has $s=1/2$ and $b=1$ and stores $1/8+1/2=5/8$; what lies below it stores $49/8-5/8=11/2$. Two quarter-box updates take $2\times1/2=1$, and the new front takes $(3/2)^2/2=9/8$. At that moment the memory holds
\[
\frac{49}8+\frac12+\frac{11}2+1+\frac98=\frac{57}4 .
\]
At the final separator the sum is smaller: $49/4+1+1/2=55/4$. The full recursion takes the maximum over all moments; at $n=65535$ it agreed with $57/4$ within 0.5\%.

For $100^3$ nodes the exact peak is 9.41 GB. A 16 GB machine can hold it. An 8 GB machine cannot hold this multifrontal calculation, even if its memory is $8\times2^{30}=8.59\times10^9$ bytes; assembling each front over the last update block still needs 9.02 GB. The factor alone, 8.23 GB, would only just fit.

\section{Factorization work with its first correction}

The work needs $\langle b^2\rangle$. To leading order the areas in units of $a^2$ are $(1,1,1)$, $(1,\frac12,\frac12)$ and $(\frac12,\frac12,\frac14)$ for the three cuts, with $s=1,\frac12,\frac14$. Equation (\ref{front}) gives, per cube and in units of $a^6$,
\begin{align*}
W_1={}&\tfrac13+3\alpha+3\beta+6\alpha^2,\\
W_2={}&\tfrac1{12}+\tfrac12\alpha'+\tfrac12\alpha+\beta'+2\alpha\alpha'+\tfrac12(\beta+\alpha^2),\\
W_3={}&\tfrac1{48}+\tfrac14\alpha'+\tfrac1{16}\alpha+\tfrac12(\beta'+\alpha'^2)
+\tfrac12\alpha\alpha'+\tfrac1{16}\beta .
\end{align*}
Their sum is
\[
W=\tfrac7{16}+\tfrac{57}{16}(\alpha+\beta)+\tfrac34\alpha'+\tfrac{13}2\alpha^2
+\tfrac32\beta'+\tfrac12\alpha'^2+\tfrac52\alpha\alpha' .
\]
At $l=0$, $\alpha'=\beta'=1$ and $W=51/16$. For $l\ge1$ substitution gives
\[
W=\frac{1077}{16}-\frac{411}4p+\frac{63}2p^2 .
\]
Since $p^{-3}a^6=M^6p^3$, the series needed are $\sum_{l\ge1}p^3=1/7$, $\sum p^4=1/15$ and $\sum p^5=1/31$:
\[
\kappa=\frac{51}{16}+\frac{1077}{112}-\frac{137}{20}+\frac{63}{62}=6.970 .
\]

For the correction, a product with $j$ factors $m'$ and $6-j$ factors $m$ expands as
\[
m^{6-j}m'^j=\frac{a^6}{2^j}\left[1-\frac{6+j}{a}+O(a^{-2})\right],
\]
because each $m$ contributes $-1/a$ and each $m'$ contributes $-2/a$. The coefficient of $-a^5$ is therefore $6W+D$, where $D$ weights each term of $W$ by its $j$. In $W_1$ all $j=0$. In the order written, the terms of $W_2$ have $j=3,2,3,1,2,3$ and those of $W_3$ have $j=6,5,6,4,5,6$. Thus
\[
D=\tfrac38+\tfrac{15}8(\alpha+\beta)+\tfrac94\alpha'+3\beta'
+\tfrac{13}2\alpha\alpha'+\tfrac32\alpha^2+2\alpha'^2 .
\]
At $l=0$, $6W+D=153/8+61/8=107/4$. For $l\ge1$, $D=\frac{545}8-\frac{341}4p+21p^2$, so
\[
6W+D=472-\frac{2807}4p+210p^2 .
\]
With $p^{-3}a^5=M^5p^2$ the sum is
\[
\frac{107}4+\frac{472}3-\frac{2807}{28}+\frac{210}{15}=\frac{587}6 ,
\]
and
\begin{equation}
F=\kappa M^6-\frac{587}6M^5+O(M^4). \label{work}
\end{equation}
With $M=n+1$ the coefficient of $n^5$ is $6\kappa-587/6=-56.0$, so
\[
F=\kappa n^6\left(1-\frac{8.0}{n}+\dots\right).
\]
At $n=100$ the bracket is 0.920; the exact ratio is 0.921, with $F=6.42\times10^{12}$ flop. Such close agreement is partly chance: at $n=127$, where all cuts are central, the bracket is 0.937 and the exact ratio 0.941. The expansion is useless for small cubes: at $M=13$ the correction in (\ref{work}) exceeds the leading term.

A solve with the finished factor uses each entry once forward and once backward, with a multiplication and a subtraction each time. It costs about $4E=4.1\times10^9$ flop. One factorization thus costs as much as about 1560 solves.

\section{Multigrid}

One application of the seven-point operator costs 7 multiplications and 6 subtractions. A damped-Jacobi sweep,
\[
u\leftarrow u+\omega\,\mathrm{diag}(A)^{-1}(f-Au),
\]
adds four operations, making 17. Take two sweeps before and two after the coarse correction. Restriction acts direction by direction with 4 flops per output value, hence $4(\frac12+\frac14+\frac18)=3.5$. Interpolation costs 2 flops per new midpoint, hence $2(\frac18+\frac14+\frac12)=1.75$. The work per node of a level is
\[
4\times17+14+3.5+1.75+1=88.25 ,
\]
where 14 is the residual and 1 the added correction. All levels together, plus 15 for updating the solution and the outer residual, give
\[
88.25\times\frac87+15=115.9
\]
flops per fine-grid node. The first correction comes from
\[
\sum_l(M2^{-l}-1)^3=\frac87M^3-4M^2+\dots=n^3\left(\frac87-\frac4{7n}+\dots\right),
\]
a decrease of 0.5\% at $n=100$. Counting the actual array operations on $51^3$ nodes gave 113.6. There only the $51^3$ and $25^3$ grids are smoothed, and indeed $88.25[1+(25/51)^3]+15=113.6$. The $12^3$ coarsest grid is solved directly and is left out of this count.

Three face coefficients, a diagonal and three vectors make seven numbers per node, or $7\times8\times8/7=64$ bytes with all levels. Three further vectors for the nonlinear iteration raise this to 88 bytes: 88 MB for a million nodes.

The cycle count depends on smoothing. For constant coefficients $a_x,a_y,a_z$ a Fourier mode of $\mathrm{diag}(A)^{-1}A$ has eigenvalue
\[
\lambda=1-\frac{a_x\cos\theta_x+a_y\cos\theta_y+a_z\cos\theta_z}{a_x+a_y+a_z}.
\]
Modes with some $|\theta|\ge\pi/2$ cannot be represented on the coarse grid. For equal coefficients they have $1/3\le\lambda\le2$. The largest $|1-\omega\lambda|$ is smallest when $1-\omega/3=2\omega-1$, so $\omega=6/7$ and each sweep leaves at most $5/7$. Four sweeps leave $(5/7)^4=0.26$.

This estimate ignores boundaries and errors of the coarse correction. For a layered Poisson problem with a random right side, the residual ratio at the sixth cycle was 0.214, 0.234 and 0.239 on $25^3$, $51^3$ and $103^3$ nodes. The slow growth supports a bounded cycle count in this range; it does not prove one.

A stretched mesh is a case where the estimate fails. Let $a_x=a_y$ and $a_z=ra_x$ with $r\ge1$. The smallest high-frequency eigenvalue is $\lambda_{\min}=1/(2+r)$, and the best damping leaves $(2-\lambda_{\min})/(2+\lambda_{\min})$ per sweep. A spacing five times finer in $z$ means $r=25$, hence 0.964 per sweep and 0.86 per cycle. At that rate a hundredfold reduction takes about 31 cycles instead of 4. This describes the slowest modes; the first cycles can reduce the residual faster, because they also remove modes that are damped well. With constant coefficients and a random right side on $31^3$ nodes, the first hundredfold reduction took 12 cycles for $r=25$ and 3 for $r=1$, while the late rate for $r=25$ was 0.84 per cycle. The nested-dissection count is unchanged, because it depends on the graph and not on the coefficients.

\section{Repeated nonlinear solves}

For electrons in thermal equilibrium that follow Boltzmann statistics, with fully ionized donors of density $N_D$, the potential $\varphi$ relative to the neutral semiconductor obeys
\[
-\nabla\cdot(\varepsilon_r\nabla\varphi)+K\left(e^{\varphi/V_T}-1\right)=0,\qquad
K=\frac{qN_D}{\varepsilon_0},\quad V_T=\frac{k_BT}{q},
\]
with no charge term in the oxide. Write the discrete equation as $G(\varphi)=0$. Newton's method solves $J_i\delta_i=-G(\varphi_i)$. Its matrix has non-positive off-diagonal entries and is positive definite, so its inverse has no negative entries. Convexity of the exponential gives
\[
G(\varphi_{i+1})\ge G(\varphi_i)+J_i\delta_i=0 ,
\]
hence $\delta_{i+1}\le0$: after the first step, exact updates only lower the potential. The same inequality at the solution $\varphi_*$ gives $J_i(\varphi_*-\varphi_{i+1})\le0$, so after the first step $\varphi_*$ bounds the sequence from below, and in exact arithmetic no damping is needed. A start far below the solution can still make the first step overshoot so much that the exponential overflows. The start $\varphi=0$ used below avoids this.

Each Newton step changes the diagonal and would require a new factorization. The alternative is to keep the factor of $J_0=A+C_0$, taken at $\varphi=0$. With the grounded walls and negative gate used below, iterates that start from $\varphi=0$ inside the box stay at $\varphi\le0$, so $C_0$ is the largest charge derivative met. Near the solution an error mode shrinks by
\[
\mu=\frac{x^T(C_0-C_*)x}{x^T(A+C_0)x}\le\frac{c_0}{c_0+\lambda_1},
\]
where $c_0=K/V_T$ and $\lambda_1$ is the lowest eigenvalue of $A$. The iteration converges linearly, but each step costs $4E$ instead of $F$.

With $S$ Newton steps, $R$ frozen-factor solves, or $C$ multigrid cycles in all, the linear solves cost in total
\[
S(F+4E),\qquad F+4RE,\qquad 115.9\,CN .
\]
In a Poisson--Schr\"odinger calculation the outer loop repeats the nonlinear solve. If the permittivity and mesh stay fixed, a frozen factor can be carried from one loop to the next, as long as its iteration still converges.

\section{A gated GaN box}

A grounded box of side 52 nm holds n-type GaN ($\varepsilon_r=9$, $N_D=10^{18}$ cm$^{-3}$) under 4 nm of HfO$_2$ ($\varepsilon_r=20$) at 300 K. A square gate of side 28 nm is at $-1$ V. The Debye length is 3.59 nm, and a spacing of 0.5 nm gives $103^3=1.09\times10^6$ unknowns.

Iterations stopped when the largest update fell below $10^{-6}$ V. Newton took 6 steps on both $25^3$ and $51^3$ nodes. With each linear residual reduced a hundredfold, these needed 19 and 21 cycles in all. The frozen factor took 34 solves on $25^3$ nodes. The bound above, with $c_0=9/3.59^2=0.70$ nm$^{-2}$ and $\lambda_1\ge9\times3\pi^2/52^2=0.099$ nm$^{-2}$, gives $\mu\le0.88$, or about 105 solves for a factor $10^{-6}$. The actual iteration is faster than this bound. Carrying the counts to $103^3$ nodes is an extrapolation:
\begin{align*}
\text{refactored:}&\quad6(7.725\times10^{12}+4.67\times10^9)=4.64\times10^{13},\\
\text{frozen:}&\quad7.725\times10^{12}+34\times4.67\times10^9=7.88\times10^{12},\\
\text{multigrid:}&\quad21\times115.9\times1.093\times10^6=2.66\times10^9
\end{align*}
flop. Counting the linear cycles only, the multigrid iteration costs less than one solve with a finished direct factor, as long as it needs no more than 36 cycles in all. Peak memory is 10.7 GB against 96 MB.

Time ratios are smaller than work ratios. At a chosen 20 Gflop/s for dense fronts and 10 GB/s for memory traffic, the three totals take about 2330, 450 and 0.9 s. Multigrid is limited here by traffic, idealized as one transfer of each array per pass.

The material values are rough typical ones, a work-function difference between gate and semiconductor is left out, and grounded side walls replace the contacts of a real transistor. The walls are only 12 nm from the gate edge, so the fields below belong to this box. A gate much wider than the depletion layer, with no grounded faces nearby, would give about 0.27 MV/cm in the oxide and 0.59 MV/cm in GaN at the interface. One assumption that fails badly on a polar GaN face is the absence of polarization charge. A rough 3 $\mu$C/cm$^2$ is 3.9 times the displacement in the oxide under the gate centre; carried entirely by the oxide, it would change the 0.17 V drop there by about 0.7 V. For a discrete donor level 20 meV deep, only about half would be ionized in neutral material; the hydrogenic depth for $m=0.2\,m_e$ and $\varepsilon_r=9$ is 34 meV and would give about 40\%. This doping lies near the Mott density ($N_D^{1/3}a_B\approx0.24$), so a discrete level is itself a rough picture. The box holds 130 donors on average, with a random spread of 9\%. The curvature part of the quantum correction to the density is about 10\%; the part that grows with the squared field, $\hbar^2q^2\mathcal E^2/[24m(k_BT)^3]$ for field $\mathcal E$ and mass $m=0.2\,m_e$, is about 7 at the interface under the gate centre. The expansion therefore fails there, where the classical electron density is negligible. Degeneracy shifts the Fermi level by 4 meV. The fields under the gate centre are 0.43 MV/cm averaged over the HfO$_2$ and, on the $51^3$ mesh, 0.86 MV/cm in GaN 0.5 nm below the interface. On the $103^3$ mesh the oxide value is unchanged, and the GaN field is 0.87 MV/cm at 0.25 nm depth and 0.88 MV/cm at the interface. All lie below rough breakdown values of 4 and 3 MV/cm. At the gate edge the prescribed potential jumps from $-1$ V to the grounded top face, so the model field there grows without limit as the mesh is refined. The model therefore cannot judge breakdown at a real gate edge. For an assumed oxide barrier of 1.5 eV and a mass of $0.2\,m_e$, the exponential factor of direct tunnelling is about $3\times10^{-10}$. It depends strongly on the barrier and omits the prefactor and traps. Local changes of charge leave the matrix graph, and so $E$ and $F$, unchanged. They can change the iteration counts: each extra refactored step adds $7.7\times10^{12}$ flop, and each extra multigrid cycle $1.3\times10^8$. The numerical output gives the remaining values.

\section*{Computed values}
\begin{verbatim}
leading constants: entries 12.75, peak 14.25, work 6.9697
100^3 nodes: factor entries 1.0289e+09, memory 8.23 GB
100^3 nodes: peak memory 9.41 GB, factor work 6.420e+12 flop
100^3 exact/leading: entries 0.807, work 0.921
100^3 nodes: one direct solve 4.115e+09 flop
100^3 nodes: multigrid memory 64 MB, with Newton vectors 88 MB
100^3 nodes: one multigrid cycle 1.159e+08 flop
explicit zeros in dense fronts, 31^3 nodes: 2.6 %
flops per node and cycle: formula 115.9, counted on 51^3 113.6
smoothing factor: one sweep 0.7143, four 0.2603
measured contraction per cycle, 25^3 nodes: 0.214
measured contraction per cycle, 51^3 nodes: 0.234
measured contraction per cycle, 103^3 nodes: 0.239
box 52.0 nm, HfO2 4.0 nm, gate 28.0 nm square, gate bias -1.0 V
relative permittivity: HfO2 20.0, GaN 9.0; temperature 300.0 K
doping 1.0e+18 cm^-3, Debye length 3.59 nm
example grid: 1092727 nodes, spacing 0.50 nm
Newton update tolerance 1e-06 V
Newton 25^3, linear tolerance 1e-6: 6 steps, 56 cycles
largest upward Newton update after first: 0.00e+00 V
Newton 25^3, linear tolerance 1e-2: 6 steps, 19 cycles
Newton 51^3, linear tolerance 1e-2: 6 steps, 21 cycles
frozen-factor solves, 25^3: 34
interface potential under gate: 25^3 -0.8245 V, 51^3 -0.8261 V
103^3 direct: factor 9.34 GB, peak 10.68 GB
103^3 direct: factor work 7.725e+12 flop, one solve 4.672e+09 flop
103^3 multigrid with Newton: 96.2 MB
103^3 total, refactored Newton: 4.638e+13 flop
103^3 total, frozen factor: 7.884e+12 flop
103^3 total, multigrid Newton: 2.659e+09 flop
work ratios to multigrid: refactored 17445, frozen 2965
chosen rates: 20 Gflop/s, 10 GB/s
time: factor 386 s, direct solve 1.87 s, multigrid cycle 0.0411 s
total time: refactored 2329 s, frozen 450 s, multigrid 0.9 s
GaN band density 2.24e+18 cm^-3 (mass 0.2 m_e), degeneracy shift 4.0 meV
ionized donor fraction for depth 20 meV: 0.51
mean donors in GaN 130, relative fluctuation 8.8 %
quantum curvature correction to density: 9.6 %
field under gate: HfO2 0.43 MV/cm, GaN 0.86 MV/cm
fraction of rough breakdown field: HfO2 (4 MV/cm) 0.11, GaN (3 MV/cm) 0.29
oxide displacement 0.77 uC/cm2; rough polar-face polarization 3 uC/cm2 is 3.9 times this
oxide tunnelling probability (barrier 1.5 eV, mass 0.2 m_e): 3.4e-10
\end{verbatim}
